**Gibbs energy errors and the equilibrium constant at 900 K**

An error δ in a reaction's standard Gibbs energy multiplies the predicted equilibrium constant K by exp(−δ/RT), where R is the gas constant and T the temperature. The program finds equilibrium for GaCl + ¼As₄ + ½H₂ ⇌ GaAs(s) + HCl by minimizing the total Gibbs energy, and then forms K from the resulting partial pressures. It asserts that the ratio of such constants agrees with the exponential formula for two feeds, two pressures and several temperatures. It also asserts the formulas for the response of the deposited fraction and for the effect of a temperature error. The output shows a factor of 1.95 for 5 kJ/mol at 900 K, while the deposited share of gallium moves from 43.9% to 59.7% or 29.1%. In a second case, close to the border between etching and deposition, a Gibbs energy that is too low by the same 5 kJ/mol turns predicted etching into deposition. The reaction energies are rough rounded values, and the side-product and non-ideality figures are estimates of size.

## Numerical check

```python
"""
Result under test: an error delta in a reaction's standard Gibbs energy
multiplies the predicted equilibrium constant K by exp(-delta/(R*T)).
At 900 K, an error of 5 kJ/mol changes K by roughly a factor of two.

Example: GaCl + 1/4 As4 + 1/2 H2 <-> GaAs(solid) + HCl.
T: temperature; P: total pressure; R: gas constant.
extent: moles of GaAs deposited; a negative extent means etching.
K is formed from pressures divided by 1 bar; the pure solid has activity 1.
A substrate supplies enough solid GaAs for any etching.
Equilibrium is found by minimizing the total Gibbs energy, not from K.
Reaction energies are rough typical values, rounded for the example.
"""
import math
import mpmath as mp
from scipy import constants as const

mp.mp.dps = 60
R = const.R
STANDARD_PRESSURE = const.bar
TORR = const.torr
NAMES = ("GaCl", "As4", "H2", "HCl")
NU = (-1.0, -0.25, -0.5, 1.0)


def equilibrium(feed, reaction_gibbs, temperature, pressure):
    """Minimize G/(RT) over the extent by ternary section."""
    start = [mp.mpf(x) for x in feed]
    scaled_gibbs = mp.mpf(reaction_gibbs) / (R * temperature)
    relative_pressure = mp.mpf(pressure) / STANDARD_PRESSURE

    def total_gibbs(extent):
        amounts = [n + v * extent for n, v in zip(start, NU)]
        total = sum(amounts)
        mixing = sum(n * mp.log(n * relative_pressure / total)
                     for n in amounts)
        return extent * scaled_gibbs + mixing

    # Limits: a product gas used up by etching, a reactant by deposition
    low = max(-n / v for n, v in zip(start, NU) if v > 0)
    high = min(-n / v for n, v in zip(start, NU) if v < 0)
    for _ in range(130):
        left = low + (high - low) / 3
        right = high - (high - low) / 3
        if total_gibbs(left) < total_gibbs(right):
            high = right
        else:
            low = left
    extent = (low + high) / 2
    amounts = [float(n + v * extent) for n, v in zip(start, NU)]
    total = sum(amounts)
    pressures = [n / total * pressure for n in amounts]
    return float(extent), amounts, pressures


def quotient(pressures, multiple=1):
    """Pressure quotient of the reaction written 'multiple' times."""
    return math.prod((p / STANDARD_PRESSURE) ** (multiple * v)
                     for p, v in zip(pressures, NU))


def close(a, b, tolerance=1e-8):
    return math.isclose(a, b, rel_tol=tolerance)


# Inputs of the example
T = 900.0
P = 760.0 * TORR
error = 5000.0
enthalpy = -130000.0
entropy = -135.0
gibbs = enthalpy - T * entropy
feed = (0.010, 0.005, 0.985, 0.0)
factor = math.exp(error / (R * T))

# Equilibria with the Gibbs energy too low, right, and too high
cases = {d: equilibrium(feed, gibbs + d, T, P)
         for d in (-error, 0.0, error)}
K = {d: quotient(case[2]) for d, case in cases.items()}
fraction = {d: case[0] / feed[0] for d, case in cases.items()}
assert close(K[0.0], math.exp(-gibbs / (R * T)))
assert close(K[-error] / K[0.0], factor)
assert close(K[0.0] / K[error], factor)
assert 1.8 < factor < 2.2

# The factor must not depend on feed, pressure or base Gibbs energy
other_feed = (0.03, 0.004, 0.90, 0.002)
other_gibbs = 4000.0
other_P = 0.2 * P
other_cases = [equilibrium(other_feed, other_gibbs + d, T, other_P)
               for d in (0.0, -error)]
other_K = [quotient(case[2]) for case in other_cases]
assert close(other_K[1] / other_K[0], factor)

# In this second case the error turns predicted etching into deposition
other_start = quotient([n / sum(other_feed) * other_P for n in other_feed])
assert other_K[0] < other_start < other_K[1]
assert other_cases[0][0] < 0 < other_cases[1][0]

# Energy error and temperature for a factor of exactly two
error_for_two = R * T * math.log(2)
temperature_for_two = error / (R * math.log(2))
shifted = equilibrium(feed, gibbs - error_for_two, T, P)
assert close(quotient(shifted[2]) / K[0.0], 2.0)
pair = [quotient(equilibrium(feed, gibbs + d, temperature_for_two, P)[2])
        for d in (0.0, -error)]
assert close(pair[1] / pair[0], 2.0)

# Other growth temperatures, with K again taken from minimization
factor_at = {}
for temperature in (600.0, 1400.0):
    pair = [quotient(equilibrium(feed, gibbs + d, temperature, P)[2])
            for d in (0.0, -error)]
    factor_at[temperature] = pair[1] / pair[0]
    assert close(factor_at[temperature],
                 math.exp(error / (R * temperature)))

# The same equilibria described by a reaction equation four times larger
factor_four = (quotient(cases[-error][2], 4)
               / quotient(cases[0.0][2], 4))
assert close(factor_four, math.exp(4 * error / (R * T)))

# Sensitivity of the deposited fraction to ln K
amounts = cases[0.0][1]
curvature = (sum(v * v / n for v, n in zip(NU, amounts))
             - sum(NU) ** 2 / sum(amounts))
sensitivity = 1.0 / (feed[0] * curvature)
small = 1.0
plus = equilibrium(feed, gibbs - small, T, P)[0] / feed[0]
minus = equilibrium(feed, gibbs + small, T, P)[0] / feed[0]
numerical_sensitivity = (plus - minus) / (2 * small / (R * T))
assert close(sensitivity, numerical_sensitivity, 1e-6)
assert fraction[-error] / fraction[0.0] < factor
assert fraction[0.0] / fraction[error] < factor

# Effect of a temperature error, and temperature rise that divides K equally
T_hot = T + 10.0
hot_case = equilibrium(feed, enthalpy - T_hot * entropy, T_hot, P)
hot_ratio = quotient(hot_case[2]) / K[0.0]
assert close(hot_ratio, math.exp(-enthalpy / R * (1 / T_hot - 1 / T)))
T_match = 1 / (1 / T + R * math.log(factor) / enthalpy)
match_case = equilibrium(feed, enthalpy - T_match * entropy, T_match, P)
assert close(quotient(match_case[2]) / K[0.0], 1 / factor)

# Neglected side products, estimated at the main equilibrium pressures
p = dict(zip(NAMES, (x / STANDARD_PRESSURE for x in cases[0.0][2])))
as2_gibbs = 95000.0
gacl3_gibbs = -40000.0
margin = 10000.0


def side_ratios(shift):
    k_as2 = math.exp(-(as2_gibbs - shift) / (R * T))
    k_gacl3 = math.exp(-(gacl3_gibbs - shift) / (R * T))
    as2 = math.sqrt(k_as2 * p["As4"])
    gacl3 = k_gacl3 * p["GaCl"] * p["HCl"] ** 2 / p["H2"]
    return 2 * as2 / (4 * p["As4"]), gacl3 / p["GaCl"]


side = side_ratios(0.0)
side_high = side_ratios(margin)
virial = 100e-6
nonideality = virial * P / (R * T)
assert max(*side_high, nonideality) < 0.1


def show(label, value, unit="", digits=4):
    print(f"{label}: {value:.{digits}g} {unit}".rstrip())


show("Temperature", T, "K")
show("Total pressure", P / TORR, "Torr")
show("Standard pressure", STANDARD_PRESSURE / TORR, "Torr", 5)
show("Gibbs energy error", error / 1000, "kJ/mol")
show("Same error per reaction event", error / (const.N_A * const.e), "eV")
show("RT", R * T / 1000, "kJ/mol")
show("kT", const.k * T / const.e, "eV")
show("Error divided by RT", error / (R * T))
show("Factor in K", factor)
show("Rise of K, Gibbs energy too low", 100 * (factor - 1), "%", 3)
show("Fall of K, Gibbs energy too high", 100 * (1 - 1 / factor), "%", 3)
show("Error for factor exactly two", error_for_two / 1000, "kJ/mol")
show("Temperature for factor exactly two", temperature_for_two, "K")
for temperature, value in factor_at.items():
    show(f"Factor in K at {temperature:.0f} K", value)
show("Factor for reaction written four times", factor_four)
show("Reaction enthalpy, rough", enthalpy / 1000, "kJ/mol")
show("Reaction entropy, rough", entropy, "J/(mol K)")
show("Reaction Gibbs energy", gibbs / 1000, "kJ/mol")
for name, amount in zip(NAMES, feed):
    show(f"Feed of {name}", amount, "mol")
for d, label in ((-error, "too low"), (0.0, "as given"),
                 (error, "too high")):
    show(f"K, Gibbs energy {label}", K[d])
    show(f"Ga deposited, Gibbs energy {label}", 100 * fraction[d], "%", 3)
for name, pressure in zip(NAMES, cases[0.0][2]):
    show(f"Equilibrium pressure of {name}", pressure / TORR, "Torr")
show("Deposited fraction change per unit ln K", sensitivity)
for name, amount in zip(NAMES, other_feed):
    show(f"Second case, feed of {name}", amount, "mol")
show("Second case, total pressure", other_P / TORR, "Torr")
show("Second case, feed quotient", other_start)
for d, k_value, case in zip((0.0, -error), other_K, other_cases):
    label = f"Second case, {(other_gibbs + d) / 1000:.0f} kJ/mol"
    show(f"{label}, K", k_value)
    show(f"{label}, GaAs deposited", 1000 * case[0], "mmol", 3)
show("K ratio for 10 K hotter", hot_ratio)
show("Temperature rise that divides K by the factor", T_match - T, "K")
show("As4 to 2 As2 Gibbs energy, rough", as2_gibbs / 1000, "kJ/mol")
show("GaCl + 2 HCl to GaCl3 + H2, rough", gacl3_gibbs / 1000, "kJ/mol")
show("Margin on side Gibbs energies", margin / 1000, "kJ/mol")
show("As atoms in As2 relative to As4", 100 * side[0], "%", 2)
show("As2 ratio with margin", 100 * side_high[0], "%", 2)
show("GaCl3 relative to GaCl", 100 * side[1], "%", 2)
show("GaCl3 ratio with margin", 100 * side_high[1], "%", 2)
show("Virial coefficient size, rough", virial * 1e6, "cm3/mol")
show("Gas non-ideality", 100 * nonideality, "%", 2)
print("verified")
```

Running it gives:

```
Temperature: 900 K
Total pressure: 760 Torr
Standard pressure: 750.06 Torr
Gibbs energy error: 5 kJ/mol
Same error per reaction event: 0.05182 eV
RT: 7.483 kJ/mol
kT: 0.07756 eV
Error divided by RT: 0.6682
Factor in K: 1.951
Rise of K, Gibbs energy too low: 95.1 %
Fall of K, Gibbs energy too high: 48.7 %
Error for factor exactly two: 5.187 kJ/mol
Temperature for factor exactly two: 867.6 K
Factor in K at 600 K: 2.724
Factor in K at 1400 K: 1.537
Factor for reaction written four times: 14.48
Reaction enthalpy, rough: -130 kJ/mol
Reaction entropy, rough: -135 J/(mol K)
Reaction Gibbs energy: -8.5 kJ/mol
Feed of GaCl: 0.01 mol
Feed of As4: 0.005 mol
Feed of H2: 0.985 mol
Feed of HCl: 0 mol
K, Gibbs energy too low: 6.074
Ga deposited, Gibbs energy too low: 59.7 %
K, Gibbs energy as given: 3.114
Ga deposited, Gibbs energy as given: 43.9 %
K, Gibbs energy too high: 1.596
Ga deposited, Gibbs energy too high: 29.1 %
Equilibrium pressure of GaCl: 4.281 Torr
Equilibrium pressure of As4: 2.976 Torr
Equilibrium pressure of H2: 749.4 Torr
Equilibrium pressure of HCl: 3.344 Torr
Deposited fraction change per unit ln K: 0.2371
Second case, feed of GaCl: 0.03 mol
Second case, feed of As4: 0.004 mol
Second case, feed of H2: 0.9 mol
Second case, feed of HCl: 0.002 mol
Second case, total pressure: 152 Torr
Second case, feed quotient: 0.8804
Second case, 4 kJ/mol, K: 0.5859
Second case, 4 kJ/mol, GaAs deposited: -0.628 mmol
Second case, -1 kJ/mol, K: 1.143
Second case, -1 kJ/mol, GaAs deposited: 0.53 mmol
K ratio for 10 K hotter: 0.8262
Temperature rise that divides K by the factor: 36 K
As4 to 2 As2 Gibbs energy, rough: 95 kJ/mol
GaCl + 2 HCl to GaCl3 + H2, rough: -40 kJ/mol
Margin on side Gibbs energies: 10 kJ/mol
As atoms in As2 relative to As4: 1.4 %
As2 ratio with margin: 2.7 %
GaCl3 relative to GaCl: 0.42 %
GaCl3 ratio with margin: 1.6 %
Virial coefficient size, rough: 100 cm3/mol
Gas non-ideality: 0.14 %
verified
```
